# Why Ambipolar Diffusion Falls from 2D to D in Electronegative Plasmas: a numerical check

```python
"""
Ambipolar diffusion of positive ions in an electronegative plasma.
Result under test, for equal ion mobilities and equal ion temperatures:
  Da/D = (r+alpha)/(r+1+2 alpha) * (1+gamma+2 gamma alpha)/(1+gamma alpha)
when electrons and negative ions feel the same force per charge.
  alpha = negative-ion density / electron density
  r     = electron mobility / ion mobility
  gamma = electron temperature / ion temperature
  D     = free-ion diffusion coefficient, Da = -flux/gradient of positive ions
  f     = negative-ion flux / positive-ion flux
For alpha >> 1, and gamma times the electron gradient much smaller than the
positive-ion gradient, the general relation is Da/D = 2/(1+f).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def shared_force_formula(alpha, r, gamma):
    return ((r + alpha) / (r + 1 + 2 * alpha)
            * (1 + gamma + 2 * gamma * alpha) / (1 + gamma * alpha))


def driven_response(alpha, r, gamma, f, screening, mobility_ratio=1.0):
    """Steady cosine perturbation of a uniform plasma, with Poisson's equation.

    Unknowns: positive, negative and electron density amplitudes divided by
    the background positive density, and potential divided by Ti.
    Sources: 1 for positive ions, f for negative ions, 1-f for electrons.
    screening = eps0 k^2 Ti / (e n+), with Ti in volts.
    mobility_ratio = negative-ion mobility / positive-ion mobility.
    """
    negative = alpha / (1 + alpha)
    electron = 1 / (1 + alpha)
    m = mobility_ratio
    matrix = np.array([
        [1.0, 0.0, 0.0, 1.0],
        [0.0, m, 0.0, -m * negative],
        [0.0, 0.0, r * gamma, -r * electron],
        [1.0, -1.0, -1.0, -screening]])
    return np.linalg.solve(matrix, np.array([1.0, f, 1 - f, 0.0]))


def proportional_profiles(alpha, r, gamma, screening):
    """Flux share and Da/D when electron and negative-ion profiles match."""
    x0 = driven_response(alpha, r, gamma, 0.0, screening)
    x1 = driven_response(alpha, r, gamma, 1.0, screening)
    h0 = x0[1] - alpha * x0[2]
    h1 = x1[1] - alpha * x1[2]
    share = h0 / (h0 - h1)
    x = (1 - share) * x0 + share * x1
    return share, 1 / x[0]


def layer_coefficient(alpha, r, gamma, f):
    """Da/D from the density drop across a source-free layer, fixed f."""
    flux = 0.5

    def slopes(position, densities):
        n_neg, n_e = densities
        n_pos = n_neg + n_e
        field = ((1 - f) * flux * (1 - 1 / (r * gamma))
                 / (n_pos + n_neg + n_e / gamma))
        return [-f * flux - n_neg * field,
                (-(1 - f) * flux - r * n_e * field) / (r * gamma)]

    start = [alpha / (1 + alpha), 1 / (1 + alpha)]
    run = solve_ivp(slopes, (0, 1), start, rtol=1e-9, atol=1e-12)
    assert run.success and np.all(run.y > 0)
    return flux / (1 - run.y[:, -1].sum())


# Rough typical inputs: afterglow of an oxygen resist stripper, assuming a
# continuing heat source that holds the electrons at 0.1 eV. The shared-force
# table imposes its flux division through particle sources; an afterglow
# without such sources need not follow it.
pressure_torr = 0.5
gas_temperature = 400.0          # K
electron_temperature = 0.1       # eV
gap = 5.0                        # cm
ion_density = 1e9                # cm^-3
reduced_mobility = 2.2           # cm2/Vs at 760 Torr and 273.15 K
momentum_rate = 1e-8             # cm3/s, electrons on O2
recombination_rate = 1e-7        # cm3/s, O2+ with O2-
detachment_rate = 1.5e-10        # cm3/s, O2- with O atoms

ion_temperature = const.k * gas_temperature / const.e
gamma = electron_temperature / ion_temperature
gas_density = (pressure_torr * const.torr
               / (const.k * gas_temperature) * 1e-6)
ion_mobility = (reduced_mobility * 760 / pressure_torr
                * gas_temperature / 273.15)
collision_frequency = gas_density * momentum_rate
electron_mobility = const.e / (const.m_e * collision_frequency) * 1e4
r = electron_mobility / ion_mobility
D = ion_mobility * ion_temperature
k = np.pi / gap
gradient_length = 1 / k
screening = (const.epsilon_0 * (k * 100)**2 * ion_temperature
             / (const.e * ion_density * 1e6))

# Symbolic elimination of field and gradients from the three fluxes
a, rr, g = sp.symbols("a r gamma", positive=True)
grad_neg, grad_e, field = sp.symbols("grad_neg grad_e field")
flux_pos = -1 + (1 + a) * field
flux_neg = -grad_neg - a * field
flux_e = -rr * g * grad_e - rr * field
solution = sp.solve([grad_neg + grad_e - 1,
                     grad_neg / a - g * grad_e,
                     flux_pos - flux_neg - flux_e],
                    [grad_neg, grad_e, field], dict=True)[0]
difference = -flux_pos.subs(solution) - shared_force_formula(a, rr, g)
assert sp.simplify(difference) == 0
field_law = -(rr * g - 1) * grad_e / (rr + 1 + 2 * a)
assert sp.simplify((field - field_law).subs(solution)) == 0

# Poisson calculation: the fluxes are divided in the ratio of the
# conductivities, which is the shared-force condition itself
for test_gamma in (1.0, gamma, 90.0):
    for alpha in (0.1, 1, 10, 100, r, 100 * r):
        x = driven_response(alpha, r, test_gamma, alpha / (r + alpha),
                            screening)
        assert np.isclose(x[1] / alpha, test_gamma * x[2], rtol=1e-6)
        assert np.isclose(1 / x[0],
                          shared_force_formula(alpha, r, test_gamma),
                          rtol=1e-3)

# Large-amplitude layer: only corrections of order 1/alpha are allowed
layer_results = []
for f in (0.0, 0.5, 1.0):
    value = layer_coefficient(1000.0, r, gamma, f)
    assert abs(value - 2 / (1 + f)) < 0.005
    layer_results.append((f, value))

# Counterexample: with no negative-ion flux the coefficient stays near 2 D,
# for perturbations small enough that the electrons do not run out
for alpha in (100, r, 100 * r):
    x = driven_response(alpha, r, gamma, 0.0, screening)
    assert abs(1 / x[0] - 2) < 0.04

# Counterexample: proportional profiles, in the neutral limit
for alpha in (10, r, 10 * r):
    share, value = proportional_profiles(alpha, r, gamma, screening * 1e-5)
    expected = 1 + (r * gamma - 1) / (r + 1 + 2 * alpha)
    assert np.isclose(value, expected, rtol=1e-3)


def shared_ratio(alpha):
    return 1 / driven_response(alpha, r, gamma, alpha / (r + alpha),
                               screening)[0]


alpha_half = brentq(lambda z: shared_ratio(z) - 1.5, 10, 100 * r)
alpha_near = brentq(lambda z: shared_ratio(z) - 1.1, 10, 100 * r)
assert abs(alpha_half / r - 0.5) < 0.02
assert abs(alpha_near / r - 4.5) < 0.1
assert abs(shared_ratio(r) - 4 / 3) < 0.01

# Unequal ion mobilities in the ion-ion limit
m = 1.2
alpha_far = 100 * r
x_unequal = driven_response(alpha_far, r, gamma,
                            m * alpha_far / (r + m * alpha_far),
                            screening, m)
assert abs(1 / x_unequal[0] - 2 * m / (1 + m)) < 0.02

# Sizes of neglected effects
electron_density_equal = ion_density / (1 + r)
electron_debye = np.sqrt(const.epsilon_0 * electron_temperature
                         / (const.e * electron_density_equal * 1e6)) * 100
electron_speed = np.sqrt(8 * const.e * electron_temperature
                         / (np.pi * const.m_e)) * 100
electron_path = electron_speed / collision_frequency
ion_mass = 32 * const.atomic_mass
ion_speed = np.sqrt(8 * const.k * gas_temperature
                    / (np.pi * ion_mass)) * 100
ion_path = ion_speed * ion_mobility * 1e-4 * ion_mass / const.e
diffusion_frequency = D * k**2
recombination_frequency = recombination_rate * ion_density
atom_limit = diffusion_frequency / detachment_rate

print("INPUTS (rough typical values)")
print(f"pressure {pressure_torr:.2f} Torr; gas {gas_temperature:.0f} K")
print(f"electron temperature {electron_temperature:.2f} eV")
print(f"gap {gap:.1f} cm; positive-ion density {ion_density:.1e} cm^-3")
print(f"reduced ion mobility {reduced_mobility:.1f} cm2/Vs")
print(f"electron momentum-transfer rate {momentum_rate:.1e} cm3/s")
print(f"recombination coefficient {recombination_rate:.1e} cm3/s")
print(f"detachment coefficient {detachment_rate:.1e} cm3/s")
print("DERIVED")
print(f"gas density {gas_density:.3e} cm^-3")
print(f"ion temperature {ion_temperature:.5f} eV; gamma {gamma:.3f}")
print(f"ion mobility {ion_mobility:.1f} cm2/Vs")
print(f"electron collision frequency {collision_frequency:.3e} 1/s")
print(f"electron mobility {electron_mobility:.3e} cm2/Vs")
print(f"mobility ratio r {r:.1f}")
print(f"free-ion D {D:.2f} cm2/s; twice D {2*D:.2f} cm2/s")
print(f"gradient length gap/pi {gradient_length:.3f} cm")
print("SHARED FORCE: alpha, alpha/r, f, Da/D, Da cm2/s, field mV/cm")
for alpha in (10, 100, r / 10, r / 2, r, 10 * r, 100 * r):
    f = alpha / (r + alpha)
    x = driven_response(alpha, r, gamma, f, screening)
    field_mv = 1000 * ion_temperature / gradient_length * x[3] / x[0]
    print(f"{alpha:.1f}, {alpha/r:.4f}, {f:.4f}, {1/x[0]:.4f}, "
          f"{D/x[0]:.2f}, {field_mv:.3f}")
print(f"Da/D = 1.5 at alpha/r {alpha_half/r:.4f}")
print(f"Da/D = 1.1 at alpha/r {alpha_near/r:.4f}")
print("LARGE DENSITY DROP, alpha 1000 at entry")
for f, value in layer_results:
    print(f"f {f:.1f}: layer Da/D {value:.4f}; 2/(1+f) {2/(1+f):.4f}")
print("OTHER FLUX DIVISIONS")
for multiple in (1, 100):
    x = driven_response(multiple * r, r, gamma, 0.0, screening)
    print(f"no negative-ion flux, alpha/r {multiple}: Da/D {1/x[0]:.4f}")
share, value = proportional_profiles(r, r, gamma, screening * 1e-5)
print(f"proportional, neutral, alpha=r: f {share:.4f}, Da/D {value:.4f}")
print("NEGLECTED EFFECTS")
print(f"electron density at alpha=r {electron_density_equal:.3e} cm^-3")
print(f"electron Debye length at alpha=r {electron_debye:.3f} cm")
print(f"(Debye/gradient length)^2 {(electron_debye*k)**2:.4f}")
shift = shared_ratio(r) / shared_force_formula(r, r, gamma) - 1
print(f"charge-separation shift of Da at alpha=r {shift:.2e}")
print(f"electron mean free path {electron_path:.3f} cm")
print(f"ion mean free path {ion_path:.5f} cm")
print(f"mobility ratio 1.2, alpha=100r: Da/D+ {1/x_unequal[0]:.4f}")
print(f"ion diffusion rate D(pi/gap)^2 {diffusion_frequency:.2f} 1/s")
print(f"ion recombination rate {recombination_frequency:.1f} 1/s")
print(f"O density for detachment=diffusion {atom_limit:.2e} cm^-3")
print("all assertions hold")
```

Output:

```
INPUTS (rough typical values)
pressure 0.50 Torr; gas 400 K
electron temperature 0.10 eV
gap 5.0 cm; positive-ion density 1.0e+09 cm^-3
reduced ion mobility 2.2 cm2/Vs
electron momentum-transfer rate 1.0e-08 cm3/s
recombination coefficient 1.0e-07 cm3/s
detachment coefficient 1.5e-10 cm3/s
DERIVED
gas density 1.207e+16 cm^-3
ion temperature 0.03447 eV; gamma 2.901
ion mobility 4896.9 cm2/Vs
electron collision frequency 1.207e+08 1/s
electron mobility 1.457e+07 cm2/Vs
mobility ratio r 2975.5
free-ion D 168.79 cm2/s; twice D 337.59 cm2/s
gradient length gap/pi 1.592 cm
SHARED FORCE: alpha, alpha/r, f, Da/D, Da cm2/s, field mV/cm
10.0, 0.0034, 0.0033, 2.0558, 347.00, 22.865
100.0, 0.0336, 0.0325, 1.9427, 327.92, 20.417
297.6, 0.1000, 0.0909, 1.8348, 309.71, 18.081
1487.8, 0.5000, 0.3333, 1.5001, 253.20, 10.830
2975.5, 1.0000, 0.5000, 1.3333, 225.06, 7.219
29755.5, 10.0000, 0.9091, 1.0476, 176.83, 1.031
297554.5, 100.0000, 0.9901, 1.0050, 169.63, 0.108
Da/D = 1.5 at alpha/r 0.5002
Da/D = 1.1 at alpha/r 4.4995
LARGE DENSITY DROP, alpha 1000 at entry
f 0.0: layer Da/D 2.0005; 2/(1+f) 2.0000
f 0.5: layer Da/D 1.3335; 2/(1+f) 1.3333
f 1.0: layer Da/D 1.0000; 2/(1+f) 1.0000
OTHER FLUX DIVISIONS
no negative-ion flux, alpha/r 1: Da/D 2.0000
no negative-ion flux, alpha/r 100: Da/D 1.9998
proportional, neutral, alpha=r: f 0.0169, Da/D 1.9668
NEGLECTED EFFECTS
electron density at alpha=r 3.360e+05 cm^-3
electron Debye length at alpha=r 0.406 cm
(Debye/gradient length)^2 0.0649
charge-separation shift of Da at alpha=r -1.25e-06
electron mean free path 0.175 cm
ion mean free path 0.00836 cm
mobility ratio 1.2, alpha=100r: Da/D+ 1.0950
ion diffusion rate D(pi/gap)^2 66.64 1/s
ion recombination rate 100.0 1/s
O density for detachment=diffusion 4.44e+11 cm^-3
all assertions hold
```
